# Effective mass of an s-orbital chain with neighbour overlap

## Result and assumptions

Consider an infinite chain of identical, real, normalized s orbitals $\phi_n$, one per site, with spacing $a$. For one electron with Hamiltonian $H$, let

$$\langle\phi_n|H|\phi_n\rangle=e,\qquad \langle\phi_n|H|\phi_{n\pm1}\rangle=-t,\qquad \langle\phi_n|\phi_{n\pm1}\rangle=S, \tag{1}$$

and let all elements between more distant sites vanish. If $|S|<1/2$ and $t+Se>0$, the band has its minimum at $k=0$, and the effective mass there is

$$m=\frac{\hbar^2(1+2S)^2}{2a^2(t+Se)}. \tag{2}$$

The elements in (1) are those of the original, non-orthogonal orbitals, and $e$ and $t$ refer to the same zero of energy. The mass is defined by $1/m=E''(0)/\hbar^2$, where primes on $E$ denote derivatives with respect to $k$. It sets the acceleration of a wave packet near the minimum: with $v=E'/\hbar$ and $\hbar\dot k=F$ in a weak, slowly varying force $F$, one has $\dot v=E''F/\hbar^2=F/m$.

## The band

Write the state as $\psi=\sum_n c_n\phi_n$ and project $H\psi=E\psi$ on $\phi_n$. The overlaps remain on the right-hand side:

$$e\,c_n-t(c_{n+1}+c_{n-1})=E\,[c_n+S(c_{n+1}+c_{n-1})]. \tag{3}$$

Every site has the same equation, so $c_n=e^{ikna}$ is a solution; in this exponential $e$ is the base of natural logarithms. The neighbours contribute $e^{ika}+e^{-ika}=2\cos ka$, and division by the common phase gives

$$E(k)=\frac{e-2t\cos ka}{1+2S\cos ka}. \tag{4}$$

The denominator is the norm of the Bloch sum per site. It must be positive for every $k$. Since $\cos ka$ runs from $-1$ to $1$, this requires $|S|<1/2$. At $S=1/2$ the alternating combination of orbitals has zero norm, and the orbitals no longer form an independent set.

Define

$$\tau=t+Se,\qquad c=\cos ka. \tag{5}$$

The quotient rule applied to (4) gives

$$\frac{dE}{dc}=\frac{-2t(1+2Sc)-2S(e-2tc)}{(1+2Sc)^2}=-\frac{2\tau}{(1+2Sc)^2}. \tag{6}$$

The terms $-4tSc$ and $+4tSc$ have cancelled. The sign of (6) is therefore the same throughout the band. For $\tau>0$ the energy falls as $c$ rises, so the minimum is at $c=1$, which is $k=0$, and the maximum is at $c=-1$, which is $k=\pi/a$.

## The mass at the bottom

Differentiating $E(c(k))$ twice gives

$$\frac{d^2E}{dk^2}=\frac{d^2E}{dc^2}\left(\frac{dc}{dk}\right)^2+\frac{dE}{dc}\frac{d^2c}{dk^2}. \tag{7}$$

At $k=0$, $dc/dk=-a\sin ka=0$ and $d^2c/dk^2=-a^2\cos ka=-a^2$. The first term vanishes, and (6) at $c=1$ gives

$$E''(0)=\left[-\frac{2\tau}{(1+2S)^2}\right](-a^2)=\frac{2a^2\tau}{(1+2S)^2}. \tag{8}$$

Dividing $\hbar^2$ by (8) yields (2). For $S=0$ it reduces to the orthogonal result $\hbar^2/(2a^2t)$.

The two conditions have different roles. The first, $|S|<1/2$, makes the basis legitimate. The second, $\tau>0$, places the minimum at $k=0$. If $\tau<0$, the minimum is at $k=\pi/a$, where $d^2c/dk^2=+a^2$ and the norm factor is $1-2S$. The mass there is $\hbar^2(1-2S)^2/(2a^2|\tau|)$. If $\tau=0$, (6) vanishes for all $k$, and the band is flat at $E=e$.

## Why $t$ appears together with $Se$

Add a constant $C$ to the Hamiltonian. The diagonal element becomes $e'=e+C$. The neighbour element becomes $-t+CS$, because the orbitals overlap, so $t'=t-CS$. Then

$$t'+Se'=t-CS+Se+SC=t+Se. \tag{9}$$

The sum is independent of the energy zero, as a mass must be, while $t$ alone is not. Indeed $-\tau=\langle\phi_n|(H-e)|\phi_{n+1}\rangle$, which is the coupling measured relative to the site energy.

One choice of zero simplifies the formula. Put the band bottom at zero, so that (4) at $k=0$ requires $e'=2t'$. Then $\tau=t'(1+2S)$, and

$$m=\frac{\hbar^2(1+2S)}{2a^2t'}\qquad\text{(zero at the band bottom)}. \tag{10}$$

One norm factor is now contained in $t'$. Equations (2) and (10) describe the same mass, but their hopping elements differ and must not be interchanged.

## The rest of the band

To see how far the parabola extends, subtract $e$ from (4):

$$E-e=\frac{e-2tc-e-2Sec}{1+2Sc}=-\frac{2\tau c}{1+2Sc}. \tag{11}$$

Subtracting the value at $c=1$ gives

$$E-E(0)=2\tau\left[\frac{1}{1+2S}-\frac{c}{1+2Sc}\right]=\frac{2\tau(1-c)}{(1+2S)(1+2Sc)}, \tag{12}$$

since the numerator of the combined fraction is $1+2Sc-c-2Sc=1-c$. Let $x=ka$. For small $x$,

$$1-c=\frac{x^2}{2}\left(1-\frac{x^2}{12}+\dots\right),\qquad 1+2Sc=(1+2S)\left(1-\frac{Sx^2}{1+2S}+\dots\right). \tag{13}$$

The second factor stands in the denominator of (12), so its correction changes sign:

$$E-E(0)=\frac{\hbar^2k^2}{2m}\left[1+\left(\frac{S}{1+2S}-\frac1{12}\right)(ka)^2+\dots\right]. \tag{14}$$

The lattice term $-1/12$ bends the band below the parabola, and a positive overlap bends it upward. The two cancel at this order when $12S=1+2S$, that is, at $S=1/10$.

At the top, $c=-1$ and $d^2c/dk^2=+a^2$. Equations (7) and (12) then give

$$m_{\rm top}=-\frac{\hbar^2(1-2S)^2}{2a^2\tau},\qquad W=E(\pi/a)-E(0)=\frac{4\tau}{1-4S^2}. \tag{15}$$

At fixed $\tau$ and $a$, a positive overlap makes the bottom heavier and reduces the magnitude of the top mass. As $S$ approaches $1/2$, the bottom mass stays finite, while the width diverges and the top mass tends to zero, because the norm of the alternating state vanishes.

If the width is held fixed instead, insert $\tau=W(1-2S)(1+2S)/4$ into (2):

$$m=\frac{2\hbar^2}{a^2W}\,\frac{1+2S}{1-2S}. \tag{16}$$

A bandwidth alone therefore does not determine the mass at the bottom; the overlap is also needed.

## The same orbitals on a cubic net

Place the orbitals on a simple cubic net, with the same elements between its six nearest neighbours. In (4), $\cos ka$ is replaced by $\Sigma=\cos k_xa+\cos k_ya+\cos k_za$. The derivative with respect to $\Sigma$ has the form of (6), and at the bottom $\Sigma=3$. There the first derivatives of $\Sigma$ vanish, each second derivative along an axis is $-a^2$, and the mixed ones are zero. The mass is isotropic:

$$m_{\rm cubic}=\frac{\hbar^2(1+6S)^2}{2a^2\tau}. \tag{17}$$

The norm is now positive everywhere only if $|S|<1/6$. The orthogonal chain and the orthogonal cubic net have equal masses at equal $t$ and $a$, but with overlap the number of neighbours enters.

## Worked example

Take $a=0.32$ nm, $e=0.80$ eV, $t=3.00$ eV and $S=0.15$, with the vacuum level as energy zero. Then

$$\tau=3.00+0.15\times0.80=3.12\ \text{eV},\qquad(1+2S)^2=1.69. \tag{18}$$

With $\hbar^2/m_e=0.0762$ eV nm², where $m_e$ is the free-electron mass, (2) gives

$$\frac{m}{m_e}=\frac{0.0762\times1.69}{2\times(0.32)^2\times3.12}=0.2015, \tag{19}$$

or $1.84\times10^{-31}$ kg. The band runs from $-4.00$ eV to $9.71$ eV, a width of 13.71 eV, and the top mass is $-0.058\,m_e$.

A calculation that does not use (4) confirms the mass. Close eight sites into a ring and give the closing bond the phase $8x$, in both the Hamiltonian and the overlap matrix. The lowest level then belongs to $k=x/a$ for small $x$. Diagonalizing the two matrices together and taking the curvature of this level gives $0.2015\,m_e$.

Moving the energy zero to the band bottom changes the elements to $e'=4.80$ eV and $t'=2.40$ eV. Equation (10) again gives $0.2015\,m_e$. The separate parts of (2) matter as follows:

- Without $Se$, but with the norm factor, the mass would be $0.210\,m_e$ with the vacuum zero and $0.262\,m_e$ with the band-bottom zero. The second is 30% above the correct value. The size of this error depends on an arbitrary choice.
- Without the norm factor, but with $\tau$ intact, it would be $0.119\,m_e$, which is 41% below the correct value.

## Comparison with gallium nitride

The bottom of the conduction band of GaN is built mainly from s orbitals, Ga s mixed with a substantial share of N s. Its cation spacing is roughly 0.32 nm, its electron mass roughly $0.2\,m_e$, and its band bottom lies roughly 4 eV below vacuum. The parameters above were chosen to fall in this regime, so the agreement in mass is no prediction. The chain elements are effective ones: in the crystal, nitrogen orbitals also carry the coupling between cations, and $e$, which here lies above the vacuum level, is not the energy of a bound atomic gallium orbital. The upper part of the model band, which reaches far above the vacuum level, should not be assigned to GaN. The following estimates show which omissions matter for these numbers.

**Connectivity.** With $a$, $e$, $t$ and $S$ held fixed, (17) has the norm factor 3.61 and gives $0.43\,m_e$, an increase of 114%. This is the largest change found here. It is not a correction to the mass of GaN, whose cations do not form a simple cubic net. It shows that elements fitted to a chain cannot be carried over to a three-dimensional crystal without a new fit.

**Second neighbours.** Take normalized orbitals proportional to $e^{-r/\lambda}$, with centres a distance $d$ apart, and let $R=d/\lambda$. With $r_1$ and $r_2$ the distances from the two centres, use the coordinates $\mu=(r_1+r_2)/d$ and $\nu=(r_1-r_2)/d$ and the angle about the axis. The volume element is $(d/2)^3(\mu^2-\nu^2)$ times the three differentials, and integrating over $\nu$ and the angle leaves the overlap $\frac{R^3}{2}\int_1^\infty(\mu^2-\frac13)e^{-R\mu}d\mu=e^{-R}(1+R+R^2/3)$. An overlap of 0.15 at distance $a$ requires $R=4.35$, and doubling $R$ gives $S_2=0.0058$ at $2a$. Assume that the coupling relative to the site energy scales with overlap, $\tau_2=\tau S_2/S=0.120$ eV. With $g=S\cos ka+S_2\cos2ka$, (11) becomes

$$E-e=-\frac{2\tau}{S}\,\frac{g}{1+2g},\qquad \frac{dE}{dg}=-\frac{2\tau}{S(1+2g)^2}. \tag{20}$$

At $k=0$, $g=S+S_2$, $dg/dk=0$ and $d^2g/dk^2=-a^2(S+4S_2)$. Therefore

$$m_2=\frac{\hbar^2(1+2S+2S_2)^2}{2a^2\tau(1+4S_2/S)}. \tag{21}$$

The factor 4 is the square of the doubled distance, and it makes a small coupling count. The mass falls to $0.178\,m_e$, which is 12% below (19). The size of this reduction rests on the assumed exponential tail and on the scaling of $\tau_2$ with overlap; a tail that decays faster beyond $a$ makes it smaller. If $\tau_2$ is instead scaled with the two-centre attraction element of the same orbitals, which is proportional to $e^{-R}(1+R)$, then $\tau_2/\tau=0.023$ rather than $S_2/S=0.039$, and the reduction is about 6%. The figure is thus uncertain by a factor of about two.

**Band filling.** Take $10^{19}$ electrons per cm³ in a single spherical band of mass $m$ with two spin states. Then $k_F=(3\pi^2n)^{1/3}=0.667$ nm⁻¹, and the zero-temperature Fermi energy is

$$E_F=\frac{\hbar^2k_F^2}{2m}=0.084\ \text{eV}. \tag{22}$$

This is about three times $k_BT=0.026$ eV at 300 K, so the electrons are moderately degenerate, with a Fermi surface that is thermally smeared at room temperature. The relevant mass at the Fermi surface is $\hbar^2k/E'(k)$. Differentiating (14) shows that it differs from $m$ by the relative amount $-2\times0.0321\times(0.213)^2$, or $-0.3\%$. The chain band is thus nearly parabolic up to this wave number.

The valence band, which the chain omits, has a larger effect. Represent it by one level at a gap $E_g\approx3.4$ eV below, coupled by $Pk$:

$$H_k=\begin{pmatrix}E_g+\hbar^2k^2/2m_e & Pk\\ Pk&\hbar^2k^2/2m_e\end{pmatrix}. \tag{23}$$

Second-order perturbation theory raises the upper level by $P^2k^2/E_g$. Attributing the whole difference between $1/m$ and $1/m_e$ to this coupling fixes $P^2/E_g=(\hbar^2/2)(1/m-1/m_e)$. Diagonalizing (23) then gives a mass at $k_F$ that is 3.1% above $m$. The levels move apart as $k$ grows, which weakens their further repulsion.

**Polar phonons.** An electron in a polar crystal carries a lattice distortion with it. For one phonon energy $\hbar\omega$, the coupling constant is

$$\alpha=\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right)\sqrt{\frac{\mathrm{Ry}}{\hbar\omega}\,\frac{m}{m_e}}, \tag{24}$$

where Ry is the Rydberg energy and $\varepsilon_\infty$ and $\varepsilon_0$ are the high-frequency and static permittivities. The rough values 5.3, 9.5 and $\hbar\omega=0.09$ eV give $\alpha=0.46$. With energies in units of $\hbar\omega$ and lengths in units of $\sqrt{\hbar/2m\omega}$, the second-order shift at zero temperature is

$$\Delta E=-\frac{\alpha}{2\pi^2}\int\frac{d^3q}{q^2(1+q^2-2\mathbf k\cdot\mathbf q)}=-\alpha\left(1+\frac{k^2}{6}+\dots\right). \tag{25}$$

The $k^2$ term comes from expanding the denominator to second order in $2\mathbf k\cdot\mathbf q$. The angular average of $(2\mathbf k\cdot\mathbf q)^2$ is $4k^2q^2/3$, and $\int_0^\infty q^2(1+q^2)^{-3}dq=\pi/16$. The kinetic energy $k^2$ becomes $k^2(1-\alpha/6)$, so the mass rises to $m/(1-\alpha/6)=0.218\,m_e$, or by about 8%. Only the first-order part, $\alpha/6=7.7\%$, is fixed by this order of perturbation theory. This holds for a single electron at weak coupling; screening by other carriers is left out. At the density used above, $E_F$ is comparable with $\hbar\omega$, so the estimate does not apply there unchanged. A measured mass can already contain this increase, which must then not be added again.

## Amorphous oxides

Spherical s orbitals have a direct overlap that depends on their distance and not on the direction of the bond. This favours s-derived conduction bands when bond angles are irregular. Equation (2), however, rests on identical sites and equal spacings, through the Bloch form used in (4). In an amorphous oxide $k$ is not conserved, and variations of $e$, $t$ and $S$ scatter the carriers. With averaged elements, the formula describes a uniform reference chain, not the disordered three-dimensional network. It gives neither the mobility nor the energy below which states are localized.

The numerical output below lists the values used here.

## Values computed for the example and the checks

```
hbar^2/m_e = 0.07620 eV nm^2
spacing a = 0.32 nm
on-site e = 0.80 eV, t = 3.00 eV (vacuum zero)
overlap S = 0.15
t+Se = 3.120 eV
(1+2S)^2 = 1.690
band bottom = -4.000 eV, band top = 9.714 eV
band width = 13.714 eV
bottom mass, formula = 0.2015 m_e
bottom mass, twisted ring = 0.2015 m_e
bottom mass, formula = 1.836e-31 kg
top mass = -0.0584 m_e
zero at band bottom: e = 4.800 eV, t = 2.400 eV
mass with that zero = 0.2015 m_e
hbar^2/(2a^2 t), vacuum zero = 0.1240 m_e
hbar^2/(2a^2 t), bottom zero = 0.1550 m_e
norm factor dropped, t+Se kept = 0.1193 m_e
Se dropped, norm kept, vacuum zero = 0.2096 m_e
Se dropped, norm kept, bottom zero = 0.2620 m_e
quartic coefficient of (ka)^2 = 0.0321
cubic net: (1+6S)^2 = 3.610
cubic net: mass = 0.4305 m_e, +113.6 %
second neighbour: S2 = 0.00578, t2+S2e = 0.1201 eV
second neighbour: mass = 0.1778 m_e, -11.8 %
density = 1.0e+19 cm^-3, kF = 0.6665 nm^-1
kF a = 0.2133
Fermi energy above bottom = 0.0840 eV
kT at 300 K = 0.0259 eV
chain momentum mass at kF: -0.29 %
two-band gap (rough) = 3.4 eV
two-band momentum mass at kF: +3.07 %
phonon energy (rough) = 0.09 eV
permittivities (rough) = 5.3 and 9.5
polaron coupling alpha = 0.460
polaron mass = 0.2183 m_e, +8.3 %
```
